# Charge induced by a point charge in a Keldysh sheet

**Q.** A positive charge in a dielectric attracts negative bound charge. I am told that in a thin sheet the induced charge nevertheless sums to zero. Before I believe that, what exactly is the sheet?

**A.** It is an insulating layer of negligible thickness at \(z=0\), infinite and in vacuum, with a static point charge \(Q\) in its plane at the origin. An in-plane field polarizes it locally, linearly and isotropically:
\[
\mathbf P=-\chi\nabla\phi .
\]
Here \(\mathbf P\) is the dipole moment per area, \(\phi\) is the full electrostatic potential at \(z=0\), and \(\nabla\) acts in the plane. There is no polarization along \(z\) and there are no free carriers. I use SI units.

Bound charge is minus the divergence of polarization, so the induced charge per area is
\[
\sigma=-\nabla\cdot\mathbf P=\chi\nabla^2\phi .
\]

**Q.** That is circular: \(\phi\) contains the field of \(\sigma\).

**A.** It is a self-consistency condition, and a Fourier transform makes it algebraic. Let \(f(q)=\int f(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^2r\), with \(q=|\mathbf q|\). The Laplacian becomes \(-q^2\), so
\[
\sigma(q)=-\chi q^2\phi(q).
\]

Off the sheet, Laplace's equation reads \(\partial_z^2\phi=q^2\phi\). The solution that decays on both sides is \(\phi(q)e^{-q|z|}\). Its slope changes from \(+q\phi\) to \(-q\phi\) across the sheet. By Gauss's law, the drop in slope is the areal charge divided by \(\varepsilon_0\). The point charge has transform \(Q\), hence
\[
2q\,\phi(q)=\frac{Q+\sigma(q)}{\varepsilon_0}.
\]

Define the length \(r_0=\chi/(2\varepsilon_0)\). Eliminating \(\phi\) gives
\[
\sigma=-2\varepsilon_0r_0q^2\,\frac{Q+\sigma}{2\varepsilon_0q}=-r_0q\,(Q+\sigma),
\]
and collecting \(\sigma\) on the left gives
\[
\sigma(q)=-Q\frac{r_0q}{1+r_0q}=-Q+\frac{Q}{1+r_0q}.
\]

The constant \(-Q\) is the transform of \(-Q\delta^2(\mathbf r)\), a point charge that compensates the source. The other term is a spread-out charge \(Qh(r)\), with \(h(q)=1/(1+r_0q)\). I call it the halo.

**Q.** You have named it, but you have not shown its sign. It could oscillate.

**A.** Then we need it in real space. The angular integral of \(e^{i\mathbf q\cdot\mathbf r}\) is \(2\pi J_0(qr)\). With \(u=r_0q\) and \(x=r/r_0\),
\[
h(r)=\frac{1}{2\pi}\int_0^\infty\frac{qJ_0(qr)}{1+r_0q}\,dq
=\frac{g(x)}{2\pi r_0^2},\qquad
g(x)=\int_0^\infty\frac{uJ_0(ux)}{1+u}\,du .
\]
The integrand decays slowly, so the integral is taken with a factor \(e^{-\eta u}\), and \(\eta\to0\) at the end. Write \(u/(1+u)=1-1/(1+u)\).

Both pieces follow from one Laplace transform. Averaging over angle, \(J_0(ux)=\frac1\pi\int_0^\pi\cos(ux\cos\theta)\,d\theta\), so
\[
\int_0^\infty e^{-su}J_0(ux)\,du=\frac1\pi\int_0^\pi\frac{s\,d\theta}{s^2+x^2\cos^2\theta}=\frac{1}{\sqrt{s^2+x^2}} .
\]
Letting \(s\to0\) gives \(1/x\) for the first piece. For the second, use \(1/(1+u)=\int_0^\infty e^{-s(1+u)}ds\) and then put \(s=xt\):
\[
I(x)\equiv\int_0^\infty\frac{J_0(ux)}{1+u}\,du=\int_0^\infty\frac{e^{-s}\,ds}{\sqrt{s^2+x^2}}=\int_0^\infty\frac{e^{-xt}\,dt}{\sqrt{1+t^2}} .
\]
Since \(1/x=\int_0^\infty e^{-xt}dt\),
\[
g(x)=\frac1x-I(x)=\int_0^\infty e^{-xt}\left[1-\frac{1}{\sqrt{1+t^2}}\right]dt .
\]

The bracket is positive for \(t>0\), so \(g>0\): the halo has the sign of \(Q\) everywhere. Differentiating in \(x\) brings down \(-t\), so \(g\) decreases steadily and there is no oscillation.

**Q.** I have seen this potential written with Struve functions. Is \(I\) the same object?

**A.** Yes. Differentiate under the integral:
\[
I''+\frac{I'}{x}+I=\int_0^\infty e^{-xt}\sqrt{1+t^2}\,dt-\frac1x\int_0^\infty\frac{t\,e^{-xt}}{\sqrt{1+t^2}}\,dt .
\]
In the last integral, \(t/\sqrt{1+t^2}\) is the derivative of \(\sqrt{1+t^2}\). Integration by parts turns that integral into \(-1+x\int_0^\infty e^{-xt}\sqrt{1+t^2}\,dt\). The long integrals cancel, leaving
\[
I''+\frac{I'}x+I=\frac1x .
\]

The Struve function \(\mathbf H_0\) solves the same equation with \(2/(\pi x)\) on the right. Therefore \(\frac2\pi I\) equals \(\mathbf H_0\) plus some combination of the Bessel functions \(J_0\) and \(Y_0\). At large \(x\), \(\mathbf H_0-Y_0\) approaches \(2/(\pi x)\), and \(I\) is at most \(1/x\). Any further \(J_0\) or \(Y_0\) would leave an oscillation of size \(x^{-1/2}\), which is too large. Hence
\[
I(x)=\frac\pi2\left[\mathbf H_0(x)-Y_0(x)\right],
\]
\[
\sigma(r)=-Q\,\delta^2(\mathbf r)+\frac{Q}{2\pi r_0^2}\left\{\frac{r_0}{r}-\frac\pi2\left[\mathbf H_0\!\left(\frac r{r_0}\right)-Y_0\!\left(\frac r{r_0}\right)\right]\right\}.
\]

**Q.** Now the sum. Setting \(q=0\) in \(\sigma(q)\) gives zero, but \(q=0\) is a delicate point for a long-range force.

**A.** Then integrate the halo directly. Its integrand is positive, so the order of integration may be exchanged. With \(\int_0^\infty xe^{-xt}dx=1/t^2\),
\[
\int h\,d^2r=\int_0^\infty xg(x)\,dx=\int_0^\infty\frac{1}{t^2}\left[1-\frac1{\sqrt{1+t^2}}\right]dt
=\left[\frac{\sqrt{1+t^2}-1}{t}\right]_0^\infty=1 .
\]
The halo carries \(+Q\) and the point carries \(-Q\).

**Q.** A point of charge \(-Q\) looks suspicious too. It could be an artefact of splitting a fraction.

**A.** It can be found from the polarization at finite radius. The potential is
\[
\phi(r)=\frac{Q}{4\pi\varepsilon_0}\int_0^\infty\frac{J_0(qr)}{1+r_0q}\,dq=\frac{Q}{4\pi\varepsilon_0r_0}\,I(x).
\]
By the divergence theorem, the induced charge inside radius \(R\) is minus the outward flux of \(\mathbf P\) through the circle. The radial component is \(P_r=-\chi\phi'\). With \(X=R/r_0\) and \(\chi=2\varepsilon_0r_0\),
\[
N(R)=2\pi R\,\chi\,\phi'(R)=2\pi R\,(2\varepsilon_0r_0)\frac{Q}{4\pi\varepsilon_0r_0^2}\,I'(X)=Q\,X\,I'(X).
\]
The derivatives \(\mathbf H_0'=2/\pi-\mathbf H_1\) and \(Y_0'=-Y_1\) give
\[
N(R)=-Q\,\frac\pi2X\left[\mathbf H_1(X)-Y_1(X)-\frac2\pi\right].
\]

For small \(x\), integrate the second form of \(I\) by parts:
\[
I=\int_0^\infty e^{-s}\,\mathrm{arsinh}(s/x)\,ds\simeq\int_0^\infty e^{-s}\ln\frac{2s}{x}\,ds=\ln\frac2x-\gamma ,
\]
where \(\gamma\) is Euler's constant. Thus \(XI'\to-1\) and \(N\to-Q\) as the circle shrinks. A finite charge inside a vanishing circle is a point charge.

**Q.** Then the source is cancelled where it stands. What still produces a field?

**A.** The halo does. Source and compensator coincide and cancel, so the potential in all space is that of \(Qh\) alone. Near the origin \(g\to1/x\), which gives \(h\simeq1/(2\pi r_0r)\). This density diverges, but the charge it places inside a small circle is proportional to the radius. A ring from \(r\) to \(2r\) therefore holds a charge proportional to \(r\) at a distance proportional to \(r\), and every such ring adds the same amount to the potential at the centre. Approaching the origin takes in these equal steps one by one, so the potential rises only logarithmically,
\[
\phi\simeq\frac{Q}{4\pi\varepsilon_0r_0}\left[\ln\frac{2r_0}{r}-\gamma\right]\qquad(r\ll r_0),
\]
instead of as \(1/r\).

**Q.** And far away? Induced charge of the same sign as the source still sounds backwards.

**A.** Far away the sheet screens weakly, and \(\phi\simeq Q/(4\pi\varepsilon_0r)\). In two dimensions
\[
\nabla^2\frac1r=\frac1r\frac{d}{dr}\left(r\cdot\frac{-1}{r^2}\right)=\frac1{r^3},
\]
so
\[
\sigma=\chi\nabla^2\phi\simeq2\varepsilon_0r_0\,\frac{Q}{4\pi\varepsilon_0}\,\frac1{r^3}=\frac{Qr_0}{2\pi r^3}.
\]
Picture a ring. All dipoles point outward for \(Q>0\), so positive charge enters across the inner edge and leaves across the outer edge. The polarization falls as \(1/r^2\) while the circumference grows as \(r\). Less leaves than enters, and the ring is left positive.

The corrections come from expanding the bracket in \(g\),
\[
1-\frac1{\sqrt{1+t^2}}=\frac{t^2}2-\frac{3t^4}8+\frac{5t^6}{16}-\dots,
\]
and using \(\int_0^\infty t^ne^{-xt}dt=n!/x^{n+1}\):
\[
g(x)\simeq\frac1{x^3}-\frac9{x^5}+\frac{225}{x^7}-\dots
\]
This series is asymptotic and serves at \(x\gg1\).

**Q.** Would any \(q\)-dependence of \(\sigma(q)\) produce such a tail?

**A.** No. The tail belongs to the term \(-Qr_0q\) in \(\sigma(q)\), and \(q=\sqrt{q_x^2+q_y^2}\) has a cusp at the origin. That cusp came from \(e^{-q|z|}\), the field in the space outside the sheet. A sheet in vacuum therefore keeps the tail even if \(\chi\) varies smoothly with \(q^2\), provided \(\chi(0)\ne0\). As a purely mathematical comparison, replace \(r_0q\) by the smooth \(r_0^2q^2\). The halo transform becomes \(1/(1+r_0^2q^2)\), whose inverse is \(K_0(x)/(2\pi r_0^2)\), with \(K_0\) the modified Bessel function. It still integrates to one, but it decays exponentially. At \(r=12r_0\) it is 0.4% of the sheet's halo \(h\).

**Q.** In a bulk dielectric the induced charge around \(Q\) is \(-Q(1-1/\varepsilon)\), not zero. Why does the sheet differ?

**A.** Compare the fluxes of polarization. In a bulk medium of constant \(\varepsilon\), \(P=(1-1/\varepsilon)Q/(4\pi R^2)\), and the sphere's area \(4\pi R^2\) keeps the flux finite at every radius. In the sheet, \(P\) also falls as \(1/R^2\) at large \(R\), but the circle has only the length \(2\pi R\). The flux dies out:
\[
N(R)\simeq-Q\,\frac{r_0}{R}\qquad(R\gg r_0).
\]
So "zero total" is the limit of growing discs, and it is reached slowly. In a finite neutral flake the sum is zero at any size once the bound charge on the edge is counted, because \(\mathbf P\) vanishes outside.

**Q.** Put in numbers. How slow is slowly?

**A.** Take \(Q=+e\) in a suspended monolayer with \(r_0=4\) nm, a rough value for semiconductors of the MoS\(_2\) class. Then \(\chi=2\varepsilon_0r_0=7.08\times10^{-20}\) F. The density scale is \(1/(2\pi r_0^2)=9.95\times10^{-3}\) nm\(^{-2}\). At \(r=r_0\) the formula gives \(g(1)=0.245\), so the halo density is \(2.44\times10^{-3}\,e\)/nm\(^2\), or \(2.44\times10^{11}\,e\)/cm\(^2\).

| \(r\) or \(R\) (nm) | halo (\(e\)/nm\(^2\)) | tail law (\(e\)/nm\(^2\)) | \(N(R)/e\) |
|---|---|---|---|
| 1 | 2.28e-2 | 6.37e-1 | -0.817 |
| 4 | 2.44e-3 | 9.95e-3 | -0.539 |
| 12 | 2.30e-4 | 3.68e-4 | -0.277 |
| 40 | 9.21e-6 | 9.95e-6 | -0.097 |

The inverse-cube law exceeds the halo by 60% at \(3r_0\) and by 8% at \(10r_0\), relative to the halo. It is useless at 1 nm. Solving \(1+N(R)/Q=0.5\) and \(0.99\) numerically, half of the halo lies within 4.7 nm, but 99% needs 400 nm. The latter is the \(r_0/R\) law at work: one per cent remains at about \(100r_0\).

**Q.** A real monolayer has thickness. Surely no true point charge survives.

**A.** In the charge integrated over the thickness, part of it does, within continuum theory. Let the slab have thickness \(d=2a\) and constants \(\varepsilon_\parallel\) in the plane and \(\varepsilon_\perp\) across it, with \(Q\) at mid-plane. Consider the induced charge integrated over \(z\). Polarization along \(z\) contributes nothing to it, since its interior and face charges cancel. Thus
\[
\sigma(q)=-\varepsilon_0(\varepsilon_\parallel-1)q^2\int_{-a}^{a}\phi\,dz .
\]
Inside, \(\varepsilon_\perp\phi''=\varepsilon_\parallel q^2\phi-Q\delta(z)/\varepsilon_0\). Integrate this over the slab. The displacement leaving the two faces is \(2\varepsilon_0q\phi(a)\), so
\[
\varepsilon_0\varepsilon_\parallel q^2\int_{-a}^{a}\phi\,dz=Q-2\varepsilon_0q\phi(a),
\]
\[
\sigma(q)=-\left(1-\frac1{\varepsilon_\parallel}\right)\left[Q-2\varepsilon_0q\phi(a)\right].
\]

To find \(\phi(a)\), set \(k=q\sqrt{\varepsilon_\parallel/\varepsilon_\perp}\) and \(s=1/\sqrt{\varepsilon_\parallel\varepsilon_\perp}\). For \(0<z<a\), continuity of \(\phi\) and of \(\varepsilon_\perp\phi'\) at the face requires
\[
\phi(z)=\phi(a)\left[\cosh k(a-z)+s\sinh k(a-z)\right].
\]
The source fixes \(\phi'(0^+)=-Q/(2\varepsilon_0\varepsilon_\perp)\). Since \(q/(\varepsilon_\perp k)=s\),
\[
2\varepsilon_0q\phi(a)=\frac{Qs}{\sinh ka+s\cosh ka}.
\]

At large \(q\) this vanishes exponentially, leaving a point part \(-Q(1-1/\varepsilon_\parallel)\). At small \(q\), the bracket in \(\sigma(q)\) becomes \(Qka/s=Q\varepsilon_\parallel qa\), and
\[
\sigma(q)\simeq-Q(\varepsilon_\parallel-1)\frac d2\,q .
\]
This is \(-Qr_0q\) with \(r_0=(\varepsilon_\parallel-1)d/2\). The zero total and the leading tail survive.

With rough values \(d=0.6\) nm and \(\varepsilon_\perp=6\), and \(r_0\) held at 4 nm, \(\varepsilon_\parallel=1+8/0.6=14.3\). The point part is \(-0.93e\). The charge inside \(R\) follows from \(N(R)=R\int_0^\infty\sigma(q)J_1(qR)\,dq\), evaluated numerically. It is \(-0.779e\) at 1 nm and \(-0.520e\) at 4 nm, smaller in magnitude than the thin-sheet values by 5% and 4%. At 40 nm the difference is below 0.4%. At 1 nm the atomic structure, absent from both models, also begins to matter.

**Q.** Most channels lie on an oxide. Does that spoil the zero?

**A.** Not for the sheet's own charge. Let half-spaces with constants \(\varepsilon_1\) and \(\varepsilon_2\) meet at the sheet, and let \(\kappa=(\varepsilon_1+\varepsilon_2)/2\). Gauss's law for the displacement now gives \(2\varepsilon_0\kappa q\phi=Q+\sigma\). The earlier elimination goes through with \(r_0\) replaced by \(r_0/\kappa\):
\[
\sigma(q)=-Q\frac{r_0q}{\kappa+r_0q}.
\]

The surroundings do acquire net charge. All charge together, source included, is \(2\varepsilon_0q\phi=Q/(\kappa+r_0q)\). Subtracting \(Q+\sigma=Q\kappa/(\kappa+r_0q)\) leaves
\[
\sigma_{\rm env}(q)=-\left(1-\frac1\kappa\right)\frac{Q}{1+r_0q/\kappa}.
\]
Its total is \(-Q(1-1/\kappa)\), spread with the shape of the shortened halo.

For SiO\(_2\) below (\(\varepsilon=3.9\)) and vacuum above, \(\kappa=2.45\) and \(r_0/\kappa=1.63\) nm. With \(r_0\) itself unchanged, the sheet's charge inside 4 nm drops from \(-0.54e\) to \(-0.32e\), a 40% change in magnitude. This places the oxide right at the plane of the charge. For the 0.6 nm slab above, separated from the oxide by a vacuum gap of 0.3 nm, the change is about 30%. Treated as a half-space, the oxide holds \(-0.59e\) in total. A real oxide film is finite and neutral, so its bound charge sums to zero once its far face is counted. If a metal gate lies behind the oxide, its image charge weakens the distant field. The sheet's charge still sums to zero, but well beyond the gate distance the \(1/r^3\) tail and the slow \(1/R\) approach give way to a faster decay.

**Q.** And a transistor that is switched on?

**A.** There the model fails. A rough on-state density of \(10^{12}\) cm\(^{-2}\) puts \(10^{12}\times\pi(4\times10^{-6})^2\approx50\) carriers within 40 nm, where the bound charge sums to only \(-0.10e\). Mobile carriers can easily outweigh it. Even an average of 0.01 carrier in that disc means about \(2\times10^8\) cm\(^{-2}\), so the result concerns a depleted channel.

A low average is not enough, however, because a positive charge attracts electrons. In this model it can bind one by several tenths of an eV, far more than \(k_BT=0.026\) eV at room temperature. In equilibrium at \(2\times10^8\) cm\(^{-2}\) that bound level would almost always be filled. The carrier-free result needs it empty, as when the Fermi level lies well below it.

Heat alone is harmless. Take a gap \(E_g=2\) eV, mass \(0.5m_e\) and fourfold spin-valley degeneracy \(g_s\) for both bands, all rough. At 300 K the band density is \(N_b=g_smk_BT/(2\pi\hbar^2)=1.1\times10^{13}\) cm\(^{-2}\). The intrinsic density \(N_be^{-E_g/2k_BT}\) is then about \(2\times10^{-4}\) cm\(^{-2}\).

**Q.** Is linear response safe so close to a bare elementary charge?

**A.** The field is \(E=-\phi'=\dfrac{e}{4\pi\varepsilon_0r_0}\dfrac{|N(R)|/e}{R}\). At 1 nm this is \(0.36\times0.817=0.294\) V/nm, or 2.9 MV/cm, in the thin sheet; at mid-plane of the slab above it is about 3% lower. Over a lattice constant of roughly 0.32 nm the thin-sheet value changes an electron's energy by 0.094 eV, about 5% of the gap. That is a small parameter at 1 nm, not a calculation of the nonlinear response, and it grows closer in.

Tunnelling between the bands needs the potential to bend them by at least the gap. At one lattice constant from the charge the bending, relative to far away, is 0.98 eV, about half of \(E_g\). In this model, then, no distant valence state lines up with a conduction state at that radius or beyond. Transitions through defect levels are a separate matter.

For a depleted, suspended monolayer, the estimates here put the thickness correction at some 5% of the enclosed charge at 1 nm. An oxide changes the 4 nm value by 40% in the thin-sheet model and by about 30% for the slab with a 0.3 nm gap, and free carriers at on-state density remove the basis of the result.
